Huang-Rhys factor of a nitride defect from four nitrogen displacements

**Problem**

A defect occupies a cation site in gallium nitride, so its nearest neighbours are four nitrogen atoms. When the defect changes its charge state, each of these atoms moves by 0.20 Å between the two relaxed geometries. All other atoms are taken as fixed. The vibration along this displacement has the energy quantum ħω = 40 meV in both charge states.

(a) Find the mass-weighted displacement ΔQ between the two geometries.

(b) Show that the Huang-Rhys factor S, the relaxation energy divided by ħω, is near 10.7.

(c) Find what S says about the number of vibrational quanta and the width of the transition.

(d) Decide how far the result depends on the assumption of one harmonic mode.

The nitrogen mass is m = 14.007 u, where u is the atomic mass unit. The 40 meV is given separately, because displacements alone do not fix a frequency.

**First estimate by scaling**

A quantum oscillator of mass m and angular frequency ω has one natural length, built from ħ, m and ω:

x₀ = √(ħ/(mω)), or x₀² = ħ²/(m ħω).

With ħ²/(u Å²) = 4.18 meV, a nitrogen atom at 40 meV has

x₀² = 4.18/(14.007 × 40) Å² = 0.00746 Å², x₀ = 0.086 Å.

The displacement of 0.20 Å is more than twice this length. An elastic energy grows as the square of the displacement, so its size in quanta should be about (ΔR/x₀)² per atom, with ΔR = 0.20 Å. Four atoms contribute four times as much:

S ~ 4(ΔR/x₀)² = 4 × 0.0400/0.00746 ≈ 21.

The estimate says that the coupling is strong: the static distortion corresponds to many quanta, not to a fraction of one. It also gives the dependence S ∝ 4mω(ΔR)²/ħ. It cannot give the numerical prefactor, which needs the energy itself.

**Exact solution of the one-mode model**

*The mass-weighted coordinate.* Let ΔRᵢ be the displacement vector of atom i. Join the two geometries by a straight path with a parameter λ that runs from 0 to 1:

Rᵢ(λ) = Rᵢ(0) + λ ΔRᵢ.

If λ depends on time, the velocity of atom i is ΔRᵢ dλ/dt, and the kinetic energy is

T = ½ Σᵢ mᵢ |ΔRᵢ|² (dλ/dt)².

Define

ΔQ² = Σᵢ mᵢ |ΔRᵢ|², Q = λ ΔQ.

Then dQ/dt = ΔQ dλ/dt, and T = ½(dQ/dt)². The masses have been absorbed into Q, which therefore behaves as the coordinate of a particle of unit mass. No mass may be inserted again later.

The directions of the vectors do not enter ΔQ; their squared lengths do. For four equal displacements,

ΔQ² = 4m(ΔR)² = 4 × 14.007 × (0.20)² u Å² = 2.241 u Å²,

ΔQ = 1.497 u^(1/2) Å.

In SI units ΔQ = 6.10 × 10⁻²⁴ kg^(1/2) m. This answers (a).

*The relaxation energy.* Put the minimum of the initial state at Q = 0 and that of the final state at Q = ΔQ. With equal frequencies the potentials are

Vᵢ = ½ω²Q², V_f = E₀ + ½ω²(Q − ΔQ)²,

where E₀ is the energy difference between the minima. In a vertical transition the nuclei keep their positions. Starting at Q = 0, the system arrives on the final potential above its minimum by

E_rel = V_f(0) − V_f(ΔQ) = ½ω²ΔQ².

Division by the quantum gives

S = E_rel/(ħω) = ωΔQ²/(2ħ).

Multiplying numerator and denominator by ħ puts this into a form suited to the given data:

S = (ħω)ΔQ²/(2ħ²) = 40 × 2.241/(2 × 4.180) = 10.72.

This is the value asked for in (b). The relaxation energy is

E_rel = 10.72 × 0.040 eV = 0.429 eV.

It is the relaxation on one potential. The reverse vertical transition starts at Q = ΔQ and leaves the system ½ω²ΔQ² above the initial minimum. The two vertical energies are therefore E₀ + E_rel and E₀ − E_rel, and their difference is 2E_rel = 0.86 eV in this model. This is the Stokes shift between the centres of gravity of the two bands. The maxima lie slightly closer, about 0.82 eV apart at low temperature, because the bands are skewed. The picture refers to one fixed state of the exchanged carrier; absorption into a continuum of band states gives an edge rather than a mirror-image band.

**What S counts**

S has been defined by energies. To find the vibrational quanta, introduce the momentum P conjugate to Q, with [Q, P] = iħ, and the lowering operators of the two wells:

a = (ωQ + iP)/√(2ħω),

b = [ω(Q − ΔQ) + iP]/√(2ħω).

Their difference is a number:

b = a − ωΔQ/√(2ħω) = a − √(ω/(2ħ)) ΔQ = a − √S.

The last step takes ΔQ positive. The initial vibrational ground state |0ᵢ⟩ obeys a|0ᵢ⟩ = 0, hence

b|0ᵢ⟩ = −√S |0ᵢ⟩.

Expand this state in the vibrational states |n⟩ of the final well, |0ᵢ⟩ = Σₙ cₙ|n⟩. Because b|n⟩ = √n |n − 1⟩, comparison of the coefficients of |n − 1⟩ gives

√n cₙ = −√S cₙ₋₁.

Repeated use yields cₙ = (−√S)ⁿ c₀/√(n!). Normalization requires

1 = Σₙ |cₙ|² = |c₀|² Σₙ Sⁿ/n! = |c₀|² e^S.

The probability of leaving n quanta in the final well is thus a Poisson distribution:

Pₙ = |cₙ|² = e^(−S) Sⁿ/n!.

Its mean follows by cancelling one factor n:

Σₙ nPₙ = e^(−S) S Σₙ₌₁ Sⁿ⁻¹/(n − 1)! = S.

So S is the mean number of quanta after a vertical transition from the vibrational ground state. These are overlap probabilities. They give relative line strengths if the electronic matrix element does not vary with Q and the further dependence of optical intensity on photon energy is divided out.

The zero-phonon weight at zero temperature is P₀ = e^(−10.72) = 2.2 × 10⁻⁵, so in this model the zero-phonon line carries a very small part of the total. At 300 K, transitions from excited levels that keep the number of quanta fall on the same energy E₀ in a one-mode model and raise the weight there to about 2 × 10⁻³. From Pₙ/Pₙ₋₁ = S/n, the probabilities rise while n < S and fall afterwards. The largest is at n = 10, with P₁₀ = 0.122.

An independent calculation diagonalized both wells on a grid, with a separation of 1.497 u^(1/2) Å and a quantum of 40 meV. The overlaps gave a mean of 10.723 quanta and a zero-phonon weight of 2.204 × 10⁻⁵, in agreement with the formulas.

The opposite regime is S ≪ 1, where P₀ ≈ 1 − S and most transitions create no quantum. Since S ∝ (ΔR)² at fixed frequency, S = 1 would occur here at

ΔR = 0.20 Å/√10.72 = 0.061 Å.

**Width and temperature**

In this model S contains no temperature, but the initial vibrational state does. Subtract the two Hamiltonians; the kinetic energies cancel:

H_f − Hᵢ = E₀ + ½ω²ΔQ² − ω²ΔQ Q.

Start from an initial state |nᵢ⟩ of energy Eₙ. The mean of the transition energies, weighted with the overlap probabilities, is

⟨nᵢ|H_f|nᵢ⟩ − Eₙ = ⟨nᵢ|H_f − Hᵢ|nᵢ⟩.

For the mean square, use Hᵢ|nᵢ⟩ = Eₙ|nᵢ⟩ on both sides of the product:

⟨nᵢ|(H_f − Eₙ)²|nᵢ⟩ = ⟨nᵢ|(H_f − Hᵢ)²|nᵢ⟩.

A thermal average over n therefore gives the first two moments of the spectrum as those of H_f − Hᵢ. The thermal mean of Q is zero, so the mean transition energy stays at E₀ + E_rel, and the variance is

σ² = ω⁴ΔQ² ⟨Q²⟩.

To find ⟨Q²⟩, write Q = √(ħ/(2ω)) (a + a†), where a† is the raising operator. In state |nᵢ⟩ the terms aa and a†a† have zero expectation value, while aa† and a†a give n + 1 and n. Hence

⟨nᵢ|Q²|nᵢ⟩ = (ħ/(2ω))(2n + 1).

With x = ħω/(k_BT), the thermal mean of n is

n̄ = Σₙ n e^(−nx)/Σₙ e^(−nx) = −d/dx ln[1/(1 − e^(−x))] = 1/(e^x − 1).

It follows that 2n̄ + 1 = (e^x + 1)/(e^x − 1) = coth(x/2), and

σ² = ω⁴ΔQ² (ħ/(2ω)) coth(x/2) = S(ħω)² coth(ħω/(2k_BT)).

At low temperature coth tends to 1, and σ tends to √S ħω = 3.27 × 40 meV = 131 meV. This width is due to zero-point motion. At high temperature coth(x/2) tends to 2/x, so σ² tends to 2E_rel k_BT, and ħ has dropped out. For the given defect σ is 163 meV at 300 K and 190 meV at 450 K, a temperature that stands here for a hot device. If the band is approximated by a Gaussian of the same variance, its full width at half maximum is 2√(2 ln 2) σ, or about 0.38 eV at 300 K.

**When one mode is enough**

The straight path defines a coordinate for any set of displacements. That coordinate vibrates on its own if the displacement is a normal mode. Otherwise the forces also push the atoms off the path.

Consider a cluster of a central atom and four nitrogen atoms at the corners of a regular tetrahedron, bound to a fixed host. Let the nitrogen atoms move radially by equal amounts. This breathing pattern is unchanged by every symmetry operation of the tetrahedron, so the harmonic forces it produces must be unchanged too. The threefold axis through each nitrogen atom forces its force to be radial, and the equivalence of the four atoms makes the forces equal. No vector at the centre is invariant, so the force there is zero. The forces are proportional to the displacements, and all moving masses are equal. Breathing is thus a normal mode, and the central mass drops out.

A numerical example uses three kinds of spring. Their stiffnesses are fractions of K = mω² = 5.36 eV/Å²: 0.30 for an isotropic spring from each nitrogen atom to the host, 0.50 for each bond to the centre, and 0.05 for each of the six nitrogen-nitrogen pairs. When all four nitrogen atoms move out by r and the centre stays at rest, each pair distance grows by √(8/3) r, and the energy is

4 × ½(0.30 + 0.50)Kr² + 6 × ½ × 0.05K × (8/3)r² = 2Kr².

This equals 4 × ½mω²r², so the breathing quantum is 40 meV. Diagonalizing the whole cluster with central masses of 24, 56 and 200 u gave S = 10.723 each time.

For a general displacement, let ΔQₖ be its component on normal mode k. If both charge states have the same normal modes and frequencies, each mode is an independent displaced oscillator, so the mean numbers of quanta add:

S = Σₖ ωₖΔQₖ²/(2ħ), ΔQ² = Σₖ ΔQₖ².

The second relation holds because normal modes are orthogonal in mass-weighted coordinates. Suppose instead that an effective frequency Ω is obtained from the relaxation energy, ½Ω²ΔQ² = ½Σₖ ωₖ²ΔQₖ². With weights wₖ = ΔQₖ²/ΔQ², which sum to one, Ω² is the mean of ωₖ². The variance of the frequencies cannot be negative:

Σₖ wₖ(ωₖ − ω̄)² = Ω² − ω̄² ≥ 0, ω̄ = Σₖ wₖωₖ.

Hence ΩΔQ²/(2ħ) is at least as large as the true sum S = ω̄ΔQ²/(2ħ). They are equal when all modes that take part have the same frequency.

A second case shows the difference. In the same cluster, with a central mass of 56 u, let one nitrogen atom move radially by 0.40 Å while the others stay. Then m(0.40 Å)² = 4m(0.20 Å)², and ΔQ is unchanged. The stiffness along this motion is different, however. Each of the three pair springs makes an angle with the motion whose squared cosine is 2/3, so the total is

(0.30 + 0.50 + 3 × 0.05 × 2/3)K = 0.90K.

The effective frequency is multiplied by √0.90, and the one-mode formula gives S = 10.17. The sum over the actual modes is 9.92. The same ΔQ thus gives different values of S. The largest share of a single mode listed in the numerical output for this case, 0.485, depends on the choice of axes within degenerate modes and has no separate physical meaning.

**Comparison of the estimate and the solution**

The scaling estimate was 21 and the exact result of the model is 10.7. Written in the same variables, the latter is

S = 4mω(ΔR)²/(2ħ) = ½ × 4(ΔR/x₀)².

The whole difference is the factor ½ of the elastic energy. The estimate had the correct dependence on the number of atoms, the displacement and the frequency, and it placed the defect correctly in the strong-coupling regime.

The dependence on mass needs a statement of what is held fixed. At fixed ω, S is proportional to m. At fixed stiffness K per atom, ω = √(K/m), so mω = √(Km), and S grows as √m.

The displacement is the most sensitive input, because it enters squared. At a fixed quantum of 40 meV, 0.19 Å gives S = 9.7 and 0.21 Å gives 11.8. An uncertainty of 0.01 Å therefore changes S by about 10 per cent.

**The model beside a real defect**

The values are assumed for illustration and do not describe a particular defect in GaN. The phonon spectrum of the crystal extends to roughly 90 meV but has a gap. A quantum of 40 meV lies near the top of the lower band, where the motion is mostly that of Ga, while the bulk modes dominated by nitrogen lie above the gap. This does not show that nitrogen atoms moving against a fixed lattice would vibrate at 40 meV. That depends on the bonds around the defect, and the quantum must be calculated for the actual displacements. A shift of 0.20 Å is about a tenth of the Ga–N bond length and is large. In wurtzite GaN the site is not perfectly tetrahedral, and a hole may settle on one nitrogen atom, so the four shifts need not be equal. The following changes, made one at a time, show what the simplifications are worth.

- *Other atoms move.* If the twelve Ga atoms of the second shell each move 0.02 Å, they add 12 × 69.723 × (0.02)² = 0.335 u Å² to ΔQ². With the quantum held at 40 meV, S rises to 12.3; with the relaxation energy held instead, S ∝ ΔQ and rises to 11.5. The value 0.02 Å is modest. In a short-range valence-force model of GaN around a Ga vacancy, this shell follows by about 0.05 Å, ΔQ² more than doubles and the effective quantum roughly halves, so S changes far less than ΔQ². A shift of 0.05 Å at a fixed 40 meV would give S = 20.7. Small shifts of heavy atoms count, and ΔQ and the quantum must refer to the same displacement.

- *Several frequencies take part.* Let ΔQ² be shared between modes at 25 and 70 meV, with the root-mean-square quantum held at 40 meV. The upper mode then carries the fraction (40² − 25²)/(70² − 25²) = 0.228, and the sum is S = 9.5.

- *The charge states have different frequencies.* If the other state has a quantum of 35 meV, relaxation on its potential corresponds to S = 9.4 at the same ΔQ. Each state then has its own S, and the Poisson law no longer holds exactly, since the two ground states differ in width as well as in position.

- *The potential is not harmonic.* Give each nitrogen atom the Morse energy D(1 − e^(−αs))², where s is its outward displacement from the minimum of the state that relaxes. The curvature at the minimum is 2Dα², so D = K/(2α²) keeps the stiffness at 5.36 eV/Å². For a round value α = 1.5 Å⁻¹, the four atoms store 0.32 eV at s = +0.20 Å and 0.58 eV at s = −0.20 Å, against 0.43 eV in the harmonic case. Divided by 40 meV, these energies are 8.0 and 14.6.

Which change is largest depends on the values chosen, above all on the shift assumed for the Ga shell. The Morse case is only a scenario, because it assigns all the stiffness to one bond per atom. In the crystal the other bonds of each nitrogen atom contribute too, and the actual asymmetry has to be found from the energy along the path. The two ratios are energies in units of the harmonic quantum, not parameters of a Poisson distribution.

For the stated displacements and a single harmonic mode, S = 10.7 is correct to the digits given. For a real defect, the same calculation supports the statement that S is of order ten only if its displacements and its effective quantum are known to be near the values assumed here. A sharper value requires the displacements of all atoms, the modes onto which they project and the energy along the path. The numerical output below lists the values used.

Table of computed values

```
Nitrogen mass: 14.007 u
Displacement of each N atom: 0.20 angstrom
Effective mode energy: 40.0 meV
Angular frequency: 6.0771e+13 rad/s
DQ squared: 3.7215e-47 kg m^2
DQ squared: 2.2411 u angstrom^2
DQ: 6.1004e-24 kg^(1/2) m
DQ: 1.4970 u^(1/2) angstrom
hbar^2/(u angstrom^2): 4.18016 meV
Relaxation energy: 0.4289 eV
Huang-Rhys factor S: 10.723 (dimensionless)
Mean quanta from grid overlaps: 10.723 (dimensionless)
Zero-phonon weight from grid: 2.204e-05 (dimensionless)
Most probable number of quanta: 10 (dimensionless)
Its probability: 0.1220 (dimensionless)
Standard deviation of spectrum at 300 K: 0.1626 eV
Standard deviation of spectrum at 450 K: 0.1902 eV
Cluster, breathing, sum of S: 10.723 (dimensionless)
Cluster, one N moved by: 0.40 angstrom
  DQ squared: 2.2411 u angstrom^2
  largest share of one mode: 0.485 (dimensionless)
  sum of S over modes: 9.922 (dimensionless)
  S from rms frequency: 10.172 (dimensionless)
S for N move 0.19 angstrom: 9.68 (dimensionless)
S for N move 0.21 angstrom: 11.82 (dimensionless)
Second shell, 12 Ga atoms (mass 69.723 u) moved by: 0.02 angstrom
  added DQ squared: 0.3347 u angstrom^2
  S with second shell: 12.32 (dimensionless)
S for a 35 meV mode: 9.38 (dimensionless)
Two modes: 25 and 70 meV
  upper-mode share of DQ squared: 0.2281 (dimensionless)
  sum of S: 9.45 (dimensionless)
Stiffness per N atom: 5.361 eV/angstrom^2
Morse range parameter: 1.5 1/angstrom
  relaxation energy, outward: 0.3201 eV
  relaxation energy, inward: 0.5833 eV
  energy/quantum, outward: 8.00 (dimensionless)
  energy/quantum, inward: 14.58 (dimensionless)
```
